\section*{Why Elastic Equipartition for Acoustic Phonons Fails in a Cold Channel}

\section*{The linear law and its assumptions}

\textbf{Q.} Acoustic phonons in a conducting channel carry far less energy than the electrons at the Fermi level. I therefore treat the scattering as elastic and replace the phonon number $N$ by $k_BT/\hbar\omega$. The rate is then proportional to $T$. Since the phonons become softer at small wave number, I see no reason to stop using this law anywhere down to $T=0$.

\textbf{A.} Let us derive your law first, so that we can see which comparison of energies it needs. Take one parabolic subband of mass $m$, two spin states, and an infinite well of width $W$ with envelope $\chi(z)=\sqrt{2/W}\sin(\pi z/W)$. The phonons are bulk longitudinal waves in equilibrium, with $\omega=sq$ and $q^2=Q^2+q_z^2$, where $\mathbf Q$ lies in the plane.

The deformation energy is $\Xi\,\nabla\!\cdot\mathbf u_{\rm ph}$. A mode in volume $V$ and mass density $\rho$ has squared displacement amplitude $\hbar/(2\rho\omega V)$, and the divergence supplies $q^2$. Apart from the phonon number,
\begin{equation}
|M|^2=\frac{\Xi^2\hbar q}{2\rho sV}|F(q_z)|^2,\qquad
F(q_z)=\int\chi^2e^{iq_zz}\,dz .
\end{equation}
I leave out screening, piezoelectric coupling, impurities and phonon drag.

Absorption has weight $N$ and emission $N+1$. If the energy change is ignored, the net flow from $\mathbf k$ to $\mathbf k'$ is proportional to
\begin{equation}
(2N+1)[f(1-f')-f'(1-f)]=(2N+1)(f-f').
\end{equation}
Pauli blocking has cancelled. A deviation proportional to the cosine of the direction of $\mathbf k$ then relaxes with weight $1-\cos\theta$, where $\theta$ is the scattering angle. For $\hbar\omega\ll k_BT$ we have $2N+1\simeq2k_BT/\hbar\omega$, so
\begin{equation}
|M|^2(2N+1)\simeq\frac{\Xi^2k_BT}{\rho s^2V}|F|^2 .
\end{equation}
The wave number has dropped out. Let $V=AL$. Spin is conserved, and the density of final states per spin is $Am/(2\pi\hbar^2)$. The sum over $q_z$ is $L\int dq_z/2\pi$, and Parseval's identity gives
\begin{equation}
\int\frac{dq_z}{2\pi}|F|^2=\int_0^W\chi^4dz
=\frac4{W^2}\,\frac{3W}{8}=\frac3{2W}.
\end{equation}
The angular mean of $1-\cos\theta$ is one. The golden rule therefore gives
\begin{equation}
\frac1{\tau_{\rm eq}}
=\frac{2\pi}{\hbar}\,\frac{m}{2\pi\hbar^2}\,
\frac{\Xi^2k_BT}{\rho s^2}\,\frac3{2W}
=\frac{3m\Xi^2k_BT}{2\hbar^3\rho s^2W}.
\end{equation}
This is your linear law. It used $\hbar\omega\ll k_BT$, which is a different condition from $\hbar\omega\ll E_F$.

\section*{Which energy matters}

\textbf{Q.} But can I not always find phonons with $\hbar\omega\ll k_BT$?

\textbf{A.} You can, but they do not turn the electron far enough. In a degenerate gas both states lie near the Fermi circle, so $Q=2k_F\sin(\theta/2)$. Reversing the electron takes $Q=2k_F$, whatever the temperature. This defines the Bloch--Gr\"uneisen temperature,
\begin{equation}
k_BT_{\rm BG}=2\hbar sk_F .
\end{equation}

Take a model channel with $m=0.07\,m_e$, $s=5$ km/s, $\rho=5000$ kg/m$^3$, $\Xi=8$ eV, $W=10$ nm and sheet density $n=3\times10^{15}$ m$^{-2}$. Then $k_F=\sqrt{2\pi n}=1.373\times10^8$ m$^{-1}$, $E_F=10.26$ meV and $2\hbar sk_F=0.904$ meV, so $T_{\rm BG}=10.5$ K. The in-plane backscattering phonon has only $0.088$ of the Fermi energy. You are right that the electron's speed hardly changes. At 1 K, however, that phonon has more than ten times the thermal energy.

\section*{Momentum loss with blocking retained}

\textbf{Q.} Then I would keep the true $N$. Why should Pauli blocking come back?

\textbf{A.} Because the initial and final states now differ in energy by an amount comparable with $k_BT$, so their equilibrium occupations are no longer equal. Let the gas drift with velocity $\mathbf u$, so that $f$ is a Fermi function of $\varepsilon-\hbar\mathbf k\cdot\mathbf u$. This is an approximation, to which we shall return. Consider absorption $\mathbf k\to\mathbf k'=\mathbf k+\mathbf Q$ together with its reverse, emission. Since
\begin{equation}
\frac{f}{1-f}=e^{-(\varepsilon-\mu-\hbar\mathbf k\cdot\mathbf u)/k_BT},
\qquad \frac{N+1}{N}=e^{\hbar\omega/k_BT},
\end{equation}
the ratio of the reverse to the forward rate is
\begin{equation}
\frac{f'(1-f)(N+1)}{f(1-f')N}
=e^{(-\hbar\omega+\hbar\mathbf Q\cdot\mathbf u)/k_BT}
e^{\hbar\omega/k_BT}
=e^{\hbar\mathbf Q\cdot\mathbf u/k_BT}.
\end{equation}
To first order in $\mathbf u$, the net forward rate is thus $-\Gamma_0\hbar\mathbf Q\cdot\mathbf u/k_BT$, with the equilibrium rate
\begin{equation}
\Gamma_0=\frac{2\pi}{\hbar}|M|^2N f_0(\varepsilon)
[1-f_0(\varepsilon')]\delta(\varepsilon'-\varepsilon-\hbar\omega).
\end{equation}
Each net event adds momentum $\hbar\mathbf Q$. Isotropy replaces $\mathbf Q(\mathbf Q\cdot\mathbf u)$ by $Q^2\mathbf u/2$. Dividing the loss by the momentum density $nm\mathbf u$ gives
\begin{equation}
\frac1\tau=\frac1{nmk_BTA}\sum_{\mathbf k,\mathbf k',q_z,\rm spin}
\frac{\hbar^2Q^2}{2}\Gamma_0 .
\end{equation}
Emission is already included as the reverse process and must not be added again.

Now let $k_BT$ and $\hbar\omega$ be much smaller than $E_F$. Writing out the Fermi functions gives
\begin{equation}
f_0(\varepsilon)[1-f_0(\varepsilon+\hbar\omega)]
=(N+1)[f_0(\varepsilon)-f_0(\varepsilon+\hbar\omega)].
\end{equation}
The integral of the last bracket over energy is $\hbar\omega$, because it is the area between two displaced steps. The energy integral in $1/\tau$ is therefore $\hbar\omega(N+1)$. With $x=\hbar\omega/k_BT$, the phonon factors combine into
\begin{align}
|M|^2N(N+1)\hbar\omega
&=\frac{\Xi^2(\hbar\omega)^2N(N+1)}{2\rho s^2V}|F|^2
=\frac{\Xi^2(k_BT)^2}{2\rho s^2V}|F|^2G(x),\\
G(x)&=x^2N(N+1)=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .
\end{align}
The first line used $\hbar q/s=\hbar\omega/s^2$.

For the remaining sums, $d^2k=(m/\hbar^2)\,d\varepsilon\,d\alpha$, and likewise for $\mathbf k'$. One angle gives $2\pi$ and the other is $\theta$. Also $\hbar^2Q^2/2=\hbar^2k_F^2(1-\cos\theta)$. Collecting the factors,
\begin{align}
\frac1\tau={}&\frac{1}{nmk_BTA}\,2A^2L
\left(\frac{m}{4\pi^2\hbar^2}\right)^2(2\pi)
\frac{2\pi}{\hbar}\hbar^2k_F^2
\frac{\Xi^2(k_BT)^2}{2\rho s^2AL}\notag\\
&\times\int_{-\pi}^{\pi}\!d\theta\int\frac{dq_z}{2\pi}
(1-\cos\theta)|F|^2G\notag\\
={}&\frac{m\Xi^2k_BT}{2\pi\hbar^3\rho s^2}
\int_{-\pi}^{\pi}\!d\theta\int\frac{dq_z}{2\pi}
(1-\cos\theta)|F|^2G ,
\end{align}
where $k_F^2=2\pi n$ was used. If $G=1$, the double integral is $2\pi\cdot3/(2W)$ and your law returns with its prefactor. In general $1/\tau=R(T)/\tau_{\rm eq}$, with
\begin{equation}
R=\frac{2W}{3\pi}\int_0^\pi d\theta\,(1-\cos\theta)
\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}|F|^2G .
\end{equation}

\section*{Where the linear law begins to fail}

\textbf{Q.} So it is valid above $T_{\rm BG}$ and invalid below?

\textbf{A.} The change is gradual, and the well width also enters. For small $x$, $G\simeq1-x^2/12$, hence
\begin{equation}
R\simeq1-\frac{(\hbar s)^2\langle q^2\rangle}{12(k_BT)^2},
\qquad \langle q^2\rangle=3k_F^2+\frac{4\pi^2}{3W^2}.
\end{equation}
The averages carry the weight $(1-\cos\theta)|F|^2$. The first term follows from $Q^2=2k_F^2(1-\cos\theta)$ and the angular mean $3/2$ of $(1-\cos\theta)^2$. For the second, Parseval's identity applied to the derivative of $\chi^2$ gives
\begin{equation}
\langle q_z^2\rangle=\frac{2W}{3}\int_0^W
\left[\frac{2\pi}{W^2}\sin\frac{2\pi z}{W}\right]^2dz
=\frac{2W}{3}\,\frac{2\pi^2}{W^3}=\frac{4\pi^2}{3W^2}.
\end{equation}
A thin well does not conserve perpendicular momentum, so it admits phonons with large $q_z$ and correspondingly large energy.

Here the two terms are about $5.7\times10^{16}$ and $1.3\times10^{17}$ m$^{-2}$, so the well contributes more. Together they give $\hbar s\sqrt{\langle q^2\rangle}/k_B=16.6$ K. At 40 K the expansion gives $1-(16.6/40)^2/12=0.986$, in agreement with the integral. That temperature is already a third of the Fermi temperature, 119 K, so the degenerate formula is only approximate there. At $T_{\rm BG}$ itself $R=0.83$. It reaches one half at 4.8 K, or $0.46\,T_{\rm BG}$.

\section*{The limit of zero temperature}

\textbf{Q.} Both rates still vanish at $T=0$. Perhaps the difference is harmless.

\textbf{A.} Their ratio diverges. When $T$ is far below both $T_{\rm BG}$ and $\hbar s/(k_BW)=3.8$ K, thermal phonons have small $Q$ and $q_z$. Then $F\simeq1$, $d\theta\simeq dQ/k_F$ and $1-\cos\theta=Q^2/(2k_F^2)$. With $Q=q\sin\eta$ and $q_z=q\cos\eta$,
\begin{align}
R&\simeq\frac{W}{6\pi^2k_F^3}
\int_0^\infty dQ\int_{-\infty}^{\infty}dq_z\,Q^2G\notag\\
&=\frac{W}{6\pi^2k_F^3}
\int_0^\pi\sin^2\eta\,d\eta\int_0^\infty q^3G\,dq\notag\\
&=\frac{W}{12\pi k_F^3}\left(\frac{k_BT}{\hbar s}\right)^4
\int_0^\infty\frac{x^5e^x}{(e^x-1)^2}\,dx .
\end{align}
Integration by parts turns the last integral into $5\int_0^\infty x^4/(e^x-1)\,dx=5\cdot4!\,\zeta(5)=120\,\zeta(5)$. Since $k_BT/\hbar s=2k_FT/T_{\rm BG}$,
\begin{equation}
R\simeq\frac{160\,\zeta(5)}{\pi}k_FW
\left(\frac{T}{T_{\rm BG}}\right)^4,
\qquad \frac1\tau\propto T^5 .
\end{equation}
One power of $T$ comes from $1/\tau_{\rm eq}$, two from the area in $(Q,q_z)$ space, and two from the small turning angle.

At 0.1 K, $k_FW=1.373$ and $T/T_{\rm BG}=0.00954$ give $R=6.0\times10^{-7}$, as does the full integral. Your law gives $1.48\times10^8$ s$^{-1}$; the corrected rate is $89$ s$^{-1}$. The linear law is too large by a factor of $1.7\times10^6$.

\textbf{Q.} The output gives a local power of 5.3 at 1 K. Should it not approach five from below?

\textbf{A.} The next correction decides. The angular measure contributes $1+Q^2/(8k_F^2)$, because equal steps in $Q$ cover more angle near backscattering. The form factor contributes $1-\sigma^2q_z^2$, where $\sigma^2=W^2[1/12-1/(2\pi^2)]$ is the variance of $z$ in the well. The weight $\sin^2\eta$ gives $\langle\sin^2\eta\rangle=3/4$ and $\langle\cos^2\eta\rangle=1/4$. The relative correction to $R$ is therefore
\begin{equation}
\left(\frac{3}{32k_F^2}-\frac{\sigma^2}{4}\right)\langle q^2\rangle_T,
\qquad \langle q^2\rangle_T\propto T^2 ,
\end{equation}
where the thermal average has weight $q^3G$. The bracket is positive for this channel, so the power first rises above five on warming. This term alone gives 5.002 at 0.1 K, as the integral does, but only about 5.2 at 1 K; the rest of the 5.3 comes from higher orders of the angular measure. At higher temperature the approach to the linear law brings it down.

\section*{Two incomplete repairs}

\textbf{Q.} Could I retain elastic scattering and merely use the correct Bose function?

\textbf{A.} A consistent elastic calculation has $2N+1$, with blocking cancelled. Relative to equipartition its factor is
\begin{equation}
\frac{x}{2}(2N+1)=\frac x2\coth\frac x2 .
\end{equation}
This exceeds one and tends to $x/2$ at low temperature. Multiplication by $1/\tau_{\rm eq}\propto T$ then leaves a finite rate, $1.13\times10^{10}$ s$^{-1}$ in the example, at both 0.05 and 0.1 K. Physically, it lets an electron at the Fermi level emit a phonon into states that are already full.

If you delete the spontaneous term by hand and keep $2N$, the factor is $xN$. At low temperature the integral becomes
\begin{equation}
\int_0^\infty x^3(xN)\,dx=4!\,\zeta(5)=24\,\zeta(5).
\end{equation}
The power $T^5$ is then right, but the rate is five times too small. The occupation of the phonons and the blocking of the electrons have to be corrected together.

\section*{How good is the shifted distribution?}

\textbf{Q.} You assumed that electrons at all energies share one drift velocity. Does that hold when the phonon energy is several $k_BT$?

\textbf{A.} Not accurately. Let the deviation be $f_0(1-f_0)\Phi_{\mathbf k}$, with $\Phi_{\mathbf k}=\phi(\varepsilon)\cos\alpha$ and $\alpha$ the direction of $\mathbf k$ measured from the drift. The linearized collision operator $C$ is symmetric by detailed balance, and its quadratic form is a sum of terms $\Gamma_0(\Phi_{\mathbf k}-\Phi_{\mathbf k'})^2\geq0$. Normalize the drive $g=-\partial f_0/\partial\varepsilon$ to unit area and solve $C\phi=g$. Then $\tau_{\rm full}=\langle1,g\phi\rangle=\langle\phi,C\phi\rangle$, where the brackets denote energy integrals. The Cauchy--Schwarz inequality gives
\begin{equation}
1=\langle1,C\phi\rangle^2\leq
\langle1,C1\rangle\langle\phi,C\phi\rangle
=\frac{\tau_{\rm full}}{\tau},
\end{equation}
because the constant trial function is the shifted gas and $\langle1,C1\rangle=1/\tau$. The shifted gas can only underestimate the relaxation time in this model.

Solving the equation on an energy grid gives a relaxation time longer by 0.14\% at 0.1 K, 20\% at 1 K, 42\% at 2 K, 13\% at 5 K and 2.3\% at 10 K. These values place both states on the Fermi circle. Exact energy conservation adds a term of order $(s/v_F)^2$, with $v_F=\hbar k_F/m$; it raises the 0.1 K value to 0.23\% and moves the others by less than 0.1 percentage point. The shifted-gas rates between about 1 and 5 K are thus estimates from above. The linear law is further from the full solution than $R$ alone suggests.

Blocking shows why one drift velocity is a poor description there. A change in $f(\varepsilon)$ alters both the scattering out of a state and the blocked scattering into it. For a given phonon energy and final occupation $f'$, a deviation therefore decays with weight $N(1-f')+(N+1)f'=N+f'$ through absorption and its reverse, and $(N+1)(1-f')+Nf'=N+1-f'$ through emission and its reverse. At $\varepsilon=\mu$ the two final occupations are $1/(e^x+1)$ and $1-1/(e^x+1)$, so the total weight is
\begin{equation}
2\left(\frac1{e^x-1}+\frac1{e^x+1}\right)=\frac2{\sinh x},
\end{equation}
whereas far above $\mu$ it is $2N+1$. When $x$ is several units these differ strongly, so the relaxation depends on energy. At much lower temperature the energy-changing collisions lack the small factor $1-\cos\theta$. They are then faster than momentum loss and even out $\phi(\varepsilon)$.

\textbf{Q.} Could the difference instead come from placing both states on the Fermi circle?

\textbf{A.} That part was tested separately, with the shifted distribution, exact energy conservation and finite-temperature Fermi functions. The rate changes by $-0.03\%$ at 2 K and $-0.13\%$ at 5 K, relative to the degenerate formula. This is the part of your elastic picture that survives.

\section*{Mobility, and a gas without a Fermi circle}

\textbf{Q.} What would I get wrong in a mobility estimate?

\textbf{A.} With $\mu_{\rm mob}=e\tau/m$, the linear law at 10 K gives $170$ m$^2$/(V\,s) and the shifted gas $208$. At 1 K they give $1.7\times10^3$ and $2.4\times10^5$; the full solution raises the latter by 20\%, to about $2.9\times10^5$. These values include only unscreened deformation-potential scattering and are not predictions for a particular material. In a polar semiconductor such as GaAs, screening and piezoelectric coupling act in opposite directions: at 1 K screening lowers the rate by a factor of four to five, while piezoelectric coupling, mainly to the slower transverse phonons, raises it by roughly a factor of ten. In a channel with impurities, the other scattering would set the mobility once the phonon rate had become small enough.

The power five belongs to the coupling used here. If screening multiplied $|M|^2$ by a factor proportional to $Q^2$ at small $Q$, the same counting would give $T^7$.

\textbf{Q.} And if the gas is so dilute that it is not degenerate?

\textbf{A.} Then there is no fixed $k_F$. Take an electron with $\hbar^2k^2/(2m)=k_BT$. Its in-plane backscattering phonon has energy $2\hbar sk=2s\sqrt{2mk_BT}$. Setting this equal to $k_BT$ and squaring gives
\begin{equation}
8ms^2k_BT=(k_BT)^2,\qquad T=\frac{8ms^2}{k_B}=0.92\ \text{K}
\end{equation}
for the same mass and sound speed. This is a scale for the in-plane motion, not a sharp boundary. The perpendicular wave numbers admitted by the well still bring in energies set by $\hbar s/W$, and their root-mean-square value, $2\pi\hbar s/(\sqrt3\,W)$, corresponds to 14 K here. In this well equipartition therefore fails far above 0.92 K: for a dilute gas with a shifted distribution the rate is about 0.81 of the linear law at 10 K, 0.59 at 5 K and 0.13 at 0.92 K. For either gas, the thermal energy must be compared with the energies of the phonons that relax the momentum.

\section*{Computed values}
\begin{verbatim}
effective mass = 0.07 m_e
sound speed = 5.0 km/s
mass density = 5000 kg/m^3
deformation potential = 8.0 eV
well width = 10.0 nm
sheet density = 3.00e+15 m^-2
Fermi wave number kF = 1.3729e+08 m^-1
Fermi energy = 10.259 meV
Fermi temperature = 119.1 K
2 hbar s kF = 0.9037 meV
T_BG = 10.487 K
2 hbar s kF / EF = 0.0881
sound speed / Fermi speed = 0.0220
width scale hbar s/(kB W) = 3.819 K
rms-q scale = 16.566 K
nondegenerate scale 8 m s^2/kB = 0.9237 K
T (K) | linear rate (1/s) | true-formula rate (1/s) | R | power
  0.1 | 1.480e+08 | 8.882e+01 | 6.0021e-07 | 5.002
  0.5 | 7.399e+08 | 2.865e+05 | 3.8721e-04 | 5.076
  1.0 | 1.480e+09 | 1.056e+07 | 7.1355e-03 | 5.304
  2.0 | 2.960e+09 | 2.849e+08 | 9.6259e-02 | 3.910
  5.0 | 7.399e+09 | 3.858e+09 | 5.2146e-01 | 2.013
 10.0 | 1.480e+10 | 1.208e+10 | 8.1647e-01 | 1.365
 20.0 | 2.960e+10 | 2.801e+10 | 9.4630e-01 | 1.107
 40.0 | 5.919e+10 | 5.836e+10 | 9.8594e-01 | 1.028
R at T_BG = 0.8302
R = 0.9 at T = 14.261 K = 1.360 T_BG
R = 0.5 at T = 4.802 K = 0.458 T_BG
R = 0.1 at T = 2.027 K = 0.193 T_BG
mobility at 1 K: linear law 1698, full 2.379e+05 m^2/(V s)
mobility at 10 K: linear law 169.8, full 207.9 m^2/(V s)
low-T law for R at 0.1 K = 5.9951e-07
linear law / full rate at 0.1 K = 1.6661e+06
full rate / elastic 2N rate at 0.1 K = 5.0017
elastic 2N+1 rate, no blocking, 0.05 K = 1.1263e+10 1/s
elastic 2N+1 rate, no blocking, 0.10 K = 1.1263e+10 1/s
1-R at 100 K: integral 0.00228, expansion 0.00229
exact-kinematics rate at 2 K = 2.8481e+08 1/s, differs by -0.03 %
exact-kinematics rate at 5 K = 3.8535e+09 1/s, differs by -0.13 %
Boltzmann tau above shifted-gas tau at 0.1 K: 0.136 %
Boltzmann tau above shifted-gas tau at 1.0 K: 19.874 %
Boltzmann tau above shifted-gas tau at 2.0 K: 42.362 %
Boltzmann tau above shifted-gas tau at 5.0 K: 13.478 %
Boltzmann tau above shifted-gas tau at 10.0 K: 2.265 %
Boltzmann tau above shifted-gas tau at 40.0 K: 0.016 %
\end{verbatim}
